# Product-Operator Rules for Two Spins 1/2 from One Commutator Lemma

**Q.** Product-operator calculations use one list of rules for chemical shifts, another for pulses and a third for couplings. All of them contain a cosine and a sine. Is there a common reason, or must I accept each list separately?

**A.** There is a common reason, and it lies in how a density operator evolves. Set $\hbar=1$, so that Hamiltonians are angular frequencies, and leave out relaxation. While $H$ is constant,

$$\rho(t)=e^{-iHt}\rho(0)e^{iHt}.$$

If $H=\omega A$, every term $B$ in $\rho$ becomes $e^{-i\theta A}Be^{i\theta A}$ with $\theta=\omega t$. Suppose that a third operator $C$ exists such that

$$[A,B]=iC,\qquad [C,A]=iB .$$

Write $B(\theta)=e^{-i\theta A}Be^{i\theta A}$, and define $C(\theta)$ likewise. Since $A$ commutes with its own exponential, the product rule gives

$$\frac{dB(\theta)}{d\theta}=-i\,e^{-i\theta A}[A,B]e^{i\theta A}=-i\cdot i\,C(\theta)=C(\theta).$$

For $C$ we need $[A,C]=-[C,A]=-iB$, so

$$\frac{dC(\theta)}{d\theta}=-i\cdot(-i)B(\theta)=-B(\theta).$$

The combinations $B(\theta)\pm iC(\theta)$ separate the two equations:

$$\frac{d}{d\theta}(B\pm iC)=C\mp iB=\mp i(B\pm iC).$$

Hence $B(\theta)\pm iC(\theta)=e^{\mp i\theta}(B\pm iC)$. Half the sum of the two solutions is $B(\theta)$, and their difference divided by $2i$ is $C(\theta)$:

$$B\to B\cos\theta+C\sin\theta,\qquad C\to C\cos\theta-B\sin\theta .$$

This is the lemma. The arrow means "is carried by the evolution into".

**Q.** You call for two commutators, but a cyclic set has three. And why is this a rotation, rather than just a formula with a cosine in it?

**A.** The third relation, $[B,C]=iA$, was not used. It is needed when $B$ or $C$ takes over as the generator. If all three relations hold, relabelling $A\to B\to C\to A$ leaves the set unchanged, and the lemma applies to each member in turn.

For the geometry, take Hermitian operators and use $\mathrm{tr}(XY)$ as their scalar product. A trace is unchanged by cyclic reordering, so

$$i\,\mathrm{tr}(BC)=\mathrm{tr}([C,A]C)=\mathrm{tr}(CAC-ACC)=0,$$

$$\mathrm{tr}\,C^2=-i\,\mathrm{tr}([A,B]C)=-i\,\mathrm{tr}(B[C,A])=\mathrm{tr}\,B^2 .$$

Thus $B$ and $C$ are perpendicular and equally long. Also $i\,\mathrm{tr}(AB)=\mathrm{tr}(A[C,A])=0$, and in the same way $\mathrm{tr}(AC)=0$. The evolution turns the plane of $B$ and $C$ through $\theta$ about the fixed axis $A$.

**Q.** Then show me the rules for one spin, signs included.

**A.** The spin components obey $[I_x,I_y]=iI_z$ and its cyclic permutations, which is a full cyclic set. In the rotating frame the shift Hamiltonian is $\Omega I_z$, where $\Omega$ is the offset from the frame frequency. Take $(A,B,C)=(I_z,I_x,I_y)$ and $\theta=\Omega t$:

$$I_x\to I_x\cos\Omega t+I_y\sin\Omega t,\qquad I_y\to I_y\cos\Omega t-I_x\sin\Omega t .$$

An ideal $x$ pulse has the Hamiltonian $\omega_1I_x$ for a time $\tau$, with shifts and couplings neglected while it lasts. Take $(I_x,I_y,I_z)$ and $\beta=\omega_1\tau$:

$$I_y\to I_y\cos\beta+I_z\sin\beta,\qquad I_z\to I_z\cos\beta-I_y\sin\beta .$$

A $90^\circ$ pulse therefore takes $I_z$ to $-I_y$. The minus sign belongs to the convention $H=+\omega_1I_x$.

**Q.** And a pulse whose phase is neither $x$ nor $y$?

**A.** Let its axis be $I_\varphi=I_x\cos\varphi+I_y\sin\varphi$, and put $I_\perp=-I_x\sin\varphi+I_y\cos\varphi$. Then

$$[I_\varphi,I_\perp]=\cos^2\!\varphi\,[I_x,I_y]-\sin^2\!\varphi\,[I_y,I_x]=iI_z,$$

$$[I_z,I_\varphi]=iI_y\cos\varphi-iI_x\sin\varphi=iI_\perp .$$

These are the two relations required for $(A,B,C)=(I_\varphi,I_\perp,I_z)$. The rule for $C$ gives

$$I_z\to I_z\cos\beta-I_\perp\sin\beta=I_z\cos\beta+(I_x\sin\varphi-I_y\cos\varphi)\sin\beta .$$

**Q.** All of that is ordinary rotation of a vector. With a second spin $S$ there are products such as $2I_yS_z$, which are not components of any vector in space. Why should they rotate?

**A.** The lemma asks for commutators and nothing else. Let both spins be $1/2$. Operators of different spins commute, so

$$[I_x,2I_yS_z]=2[I_x,I_y]S_z=i\,2I_zS_z,$$

$$[2I_zS_z,I_x]=2[I_z,I_x]S_z=i\,2I_yS_z,$$

$$[2I_yS_z,2I_zS_z]=4[I_y,I_z]S_z^2=4iI_xS_z^2=iI_x .$$

The last step uses $S_z^2=1/4$. So $I_x$, $2I_yS_z$ and $2I_zS_z$ form a full cyclic set, and an $x$ pulse on $I$ gives

$$2I_yS_z\to2I_yS_z\cos\beta+2I_zS_z\sin\beta .$$

The meaning is simple. The factor $2S_z$ is $+1$ for $S$ up and $-1$ for $S$ down, so $2I_yS_z$ is $y$ magnetization of $I$ with opposite signs in the two groups of molecules. It is called antiphase. The pulse turns both groups alike.

**Q.** What does the coupling itself do?

**A.** In the weak-coupling model its Hamiltonian is $2\pi J\,I_zS_z=\pi J\,(2I_zS_z)$, with $J$ in hertz. The generator is $2I_zS_z$ and the angle is $\theta=\pi Jt$. The same cyclic set, read as $(2I_zS_z,I_x,2I_yS_z)$, gives

$$I_x\to I_x\cos\theta+2I_yS_z\sin\theta,\qquad 2I_yS_z\to2I_yS_z\cos\theta-I_x\sin\theta .$$

For $I_y$ we need a second set:

$$[2I_zS_z,2I_xS_z]=4[I_z,I_x]S_z^2=iI_y,\qquad [I_y,2I_zS_z]=2[I_y,I_z]S_z=i\,2I_xS_z .$$

With $(A,B,C)=(2I_zS_z,2I_xS_z,I_y)$ the lemma gives

$$2I_xS_z\to2I_xS_z\cos\theta+I_y\sin\theta,\qquad I_y\to I_y\cos\theta-2I_xS_z\sin\theta .$$

Exchanging $I$ and $S$ gives the rules for $S$, because $2I_zS_z$ is symmetric.

Physically, $I$ precesses at $\Omega_I+\pi J$ when $S$ is up and at $\Omega_I-\pi J$ when $S$ is down. The two frequencies differ by $2\pi J$, which is a line splitting of $J$ in hertz. As the groups fan out, their common part shrinks as $\cos\pi Jt$ and half their difference grows as $\sin\pi Jt$.

**Q.** You used $S_z^2=1/4$. Does everything collapse if $S$ has spin 1?

**A.** The pulse rule survives, because its two commutators do not contain $S_z^2$. The coupling rule fails. For spin 1, $m_S$ is $1$, $0$ or $-1$, and $I$ turns about $z$ through $2m_S\theta$, that is, through $2\theta$, $0$ or $-2\theta$. Starting from $I_x$, the surviving in-phase part is the average of the three cosines,

$$\frac{\mathrm{tr}(I_x\rho)}{\mathrm{tr}(I_x^2)}=\frac{1+2\cos2\theta}{3}.$$

At $\theta=54^\circ$ this is $0.127$, whereas a partner of spin $1/2$ gives $\cos54^\circ=0.588$.

**Q.** Back to spin 1/2. You have treated a few convenient products. How do I know that no other product breaks the pattern?

**A.** Apart from the identity, a basis for two spins has 15 members: three $I_a$, three $S_a$ and nine $2I_aS_b$. Each is half a Pauli string, meaning a product of one Pauli or unit matrix per spin. Let $A=p/2$ and $B=q/2$, with $p^2=q^2=1$. On each spin the factors commute or anticommute, so the whole strings do one or the other.

If they commute, $e^{-i\theta A}Be^{i\theta A}=B$, and $B$ stays fixed. This simple statement is needed beside the lemma. For instance, $2I_xS_y$ is unaffected by $2I_zS_z$: interchanging the factors gives one minus sign from each spin, and the two cancel.

If they anticommute, $qp=-pq$, define $r=-ipq$. It is Hermitian, since $r^\dagger=iqp=-ipq$. A product of two strings is a string times a phase, and hermiticity restricts the phase to $\pm1$. The string is not the identity, for then $p$ and $q$ would be proportional and would commute. With $C=r/2$,

$$[A,B]=\tfrac14(pq-qp)=\tfrac12pq=iC .$$

Next, $rp=-ipqp=iq$ and $pr=-iq$, while $qr=-iqpq=ip$ and $rq=-ip$. Therefore

$$[C,A]=\tfrac14(rp-pr)=\tfrac i2q=iB,\qquad [B,C]=\tfrac14(qr-rq)=\tfrac i2p=iA .$$

Every noncommuting pair thus belongs to a full cyclic set whose third member is, up to sign, again in the basis. Between them, these two cases cover every rule in which one basis operator generates the evolution of another.

**Q.** But during free evolution both shifts and the coupling act at once. Your lemma has one generator.

**A.** The free Hamiltonian is

$$H=\Omega_II_z+\Omega_SS_z+\pi J\,(2I_zS_z),$$

and its three terms commute. Hence $e^{-iHt}$ is a product of three exponentials in any order, and the rotations may be applied one after another. The same holds for a pulse on both spins, since $[I_x,S_x]=0$. Under shifts and pulses, each factor of a product turns separately and stays on its own spin, because $UI_aS_bU^\dagger=(UI_aU^\dagger)(US_bU^\dagger)$.

**Q.** Let me see it work on something that is more than one rotation.

**A.** Take two model spins with offsets $\Omega_I/2\pi=60$ Hz and $\Omega_S/2\pi=-140$ Hz, and with $J=10$ Hz. Apply a $90^\circ_x$ pulse to both, wait $t_1=30$ ms, and apply a second $90^\circ_x$ pulse to both. Follow the part of the state that starts as $I_z$, with unit coefficient. The part that starts as $S_z$ evolves independently, because the evolution is linear, and is left out here.

The first pulse gives $-I_y$. Let $\phi=\Omega_It_1$. The shift gives

$$-I_y\to I_x\sin\phi-I_y\cos\phi .$$

Now let $c=\cos\pi Jt_1$ and $s=\sin\pi Jt_1$. The coupling turns $I_x$ into $cI_x+s\,2I_yS_z$ and $-I_y$ into $-cI_y+s\,2I_xS_z$, so

$$\rho=c\sin\phi\,I_x-c\cos\phi\,I_y+s\cos\phi\,2I_xS_z+s\sin\phi\,2I_yS_z .$$

The angles are $\phi=360^\circ\times60\times0.030=648^\circ$ and $\pi Jt_1=180^\circ\times10\times0.030=54^\circ$. Thus $\cos\phi=0.309$, $\sin\phi=-0.951$, $c=0.588$ and $s=0.809$, and

$$\rho=-0.559\,I_x-0.182\,I_y+0.250\,(2I_xS_z)-0.769\,(2I_yS_z).$$

The second pulse leaves $I_x$ alone and takes $I_y\to I_z$ and $S_z\to-S_y$. Therefore

$$\rho=c\sin\phi\,I_x-c\cos\phi\,I_z-s\cos\phi\,2I_xS_y-s\sin\phi\,2I_zS_y$$

$$=-0.559\,I_x-0.182\,I_z-0.250\,(2I_xS_y)+0.769\,(2I_zS_y).$$

The last term began as magnetization of $I$ and is now transverse on $S$. This is coherence transfer.

**Q.** What exactly is "coherence" here, and what is $2I_xS_y$, which is transverse on both spins?

**A.** A coherence is a matrix element of $\rho$ between two different states. Its order $p$ is the difference of their total magnetic quantum numbers. With $I_\pm=I_x\pm iI_y$, we have $I_x=\frac12(I_++I_-)$ and $S_y=\frac1{2i}(S_+-S_-)$, so

$$2I_xS_y=\frac1{2i}\left(I_+S_+-I_+S_-+I_-S_+-I_-S_-\right).$$

The first and last terms have $p=+2$ and $p=-2$; the middle two have $p=0$. Each term has a single nonzero matrix element, of squared size $1/4$. So $2I_xS_y$ is half double-quantum and half zero-quantum.

For the whole state, add the squared matrix elements of each order. The four operators in this state have no matrix element in common, so each contributes its squared coefficient, since $\mathrm{tr}(I_x^2)=1$ in the four-dimensional space, and likewise for the others. (Operators that share elements can interfere within an order: $2I_xS_y+2I_yS_x$ is purely double-quantum.)

- $|p|=2$: $\frac12(0.250)^2=0.031$.
- $|p|=1$: $(c\sin\phi)^2+(s\sin\phi)^2=\sin^2\phi=0.905$.
- $p=0$: $(0.182)^2+\frac12(0.250)^2=0.064$. This includes the populations in $I_z$, which are not coherences.

The total is 1 within rounding, because unitary evolution preserves $\mathrm{tr}\,\rho^2$.

**Q.** The receiver measures $S_x$ and $S_y$, but $\mathrm{tr}(2I_zS_yS_y)=0$. Your transferred coherence is invisible.

**A.** It is invisible at first, and the coupling then makes it visible. Let it evolve for $t_2$, with $\phi_2=\Omega_St_2$ and $\theta_2=\pi Jt_2$. The shift gives

$$2I_zS_y\to2I_zS_y\cos\phi_2-2I_zS_x\sin\phi_2 .$$

The coupling rules with $I$ and $S$ exchanged are $2I_zS_y\to2I_zS_y\cos\theta_2-S_x\sin\theta_2$ and $2I_zS_x\to2I_zS_x\cos\theta_2+S_y\sin\theta_2$. The in-phase part is therefore $-\sin\theta_2(S_x\cos\phi_2+S_y\sin\phi_2)$. Multiplying by the coefficient $-s\sin\phi$ gives

$$\langle S_x\rangle+i\langle S_y\rangle=s\sin\phi\,\sin\theta_2\,e^{i\phi_2}.$$

The other terms add nothing. $I_x$ yields only $I_x$, $I_y$ and their antiphase partners, $I_z$ is fixed, and $2I_xS_y$ stays transverse on both spins.

For $t_2=40$ ms, $\theta_2=72^\circ$ and $\phi_2=-2016^\circ$, which is equivalent to $144^\circ$. The prefactor is $-0.769\sin72^\circ=-0.732$. Multiplying by $\cos144^\circ$ and $\sin144^\circ$ gives $\langle S_x\rangle=0.592$ and $\langle S_y\rangle=-0.430$.

The signal carries $\Omega_I$ through $t_1$ and $\Omega_S$ through $t_2$, which makes it a cross peak in a two-dimensional spectrum. It vanishes for $J=0$.

**Q.** You have kept $I_zS_z$ and dropped the rest of the scalar coupling. When is that allowed?

**A.** The dropped part is

$$2\pi J(I_xS_x+I_yS_y)=\pi J(I_+S_-+I_-S_+).$$

It does not commute with $I_z-S_z$, so for unequal shifts the cascade no longer holds. It connects the states up-down and down-up. Let $\Delta=(\Omega_I-\Omega_S)/2\pi$. In hertz, these two states have diagonal energies $\pm\Delta/2-J/4$ and are joined by the element $J/2$. The energies of the pair are

$$-\frac J4\pm\frac12\sqrt{\Delta^2+J^2}\approx-\frac J4\pm\left(\frac{|\Delta|}2+\frac{J^2}{4|\Delta|}\right)\qquad(|J|\ll|\Delta|).$$

If $\pi|J|t\ll1$, the dropped part has no time to act, whatever $\Delta$ is. For longer times, two conditions together are enough. The states must mix little, which is so when $|J|\ll|\Delta|$. The small level shift must also not build up a large phase, which requires

$$2\pi t\,\frac{J^2}{4|\Delta|}=\frac{\pi J^2t}{2|\Delta|}\ll1 .$$

The second condition fails at long times however small the ratio $J/\Delta$, provided $J$ is not zero.

Here $\Delta=200$ Hz and $J/\Delta=0.05$. The level shift is $100/800=0.125$ Hz, and its phase in $30$ ms is $0.024$ rad. To measure the total error, I evolved $-I_y$ with the full and with the weak coupling, using numerical matrix exponentials at 601 equally spaced times up to $t_1$. The largest difference, as the root of the summed squared matrix elements, was $0.054$ relative to a state of norm 1. With $\Omega_S$ moved so that $\Delta=2000$ Hz, it was $0.0055$. The tenfold drop agrees with the leading-order estimates, since both $J/\Delta$ and the phase at fixed time vary as $1/\Delta$.

**Q.** And the ideal pulse, during which you switched off the shifts and the coupling?

**A.** For a $90^\circ$ pulse, that needs offsets and $J$ small compared with the pulse field $\omega_1/2\pi$. At $25$ kHz such a pulse lasts a quarter of a period, $10$ µs. I repeated the second pulse by matrix exponential with the shifts and the weak coupling left on. The resulting state differed from the ideal one by $0.0053$ in the same norm. Doubling the field gave $0.0027$. To leading order the error is proportional to the pulse length, because that is how long the neglected terms act.
